# Surface step left by a drying polymer film over a substrate step: a numerical check

```python
"""Surface step left by a drying polymer film over a substrate step.

Result under test: final_step = (1 - phi_s) * d.
d      : substrate step height (nm)
phi_s  : polymer volume fraction at solidification, equal on both sides
The surface is flat at solidification; afterwards polymer stays in its column.
Lateral composition, edge smoothing and capillary levelling are also examined.
Lengths are in nm unless a name says otherwise; times are in seconds.
"""
import numpy as np
from scipy.integrate import solve_bvp, solve_ivp
from scipy.linalg import solve_banded

# Example inputs; material parameters are rough typical assumptions.
d = 100.0
phi_s = 0.70
phi_start = 0.20
h_low = 500.0
h_high = h_low - d
h_mean = (h_low + h_high) / 2
width_um = 4.0
evaporation = 10.0          # nm/s
diffusivity = 1.0           # um^2/s
surface_tension = 0.03      # N/m
solid_viscosity = 1.0e9     # Pa s
wait_time = 60.0            # s
phi_residual = 0.97

ideal_step = (1 - phi_s) * d


def dry_column(h_initial, phi_final):
    """Integrate solvent loss from one column with a fixed polymer content."""
    polymer = phi_s * h_initial

    def thickness_rate(t, h):
        return -50.0 * (phi_final - polymer / h)

    solution = solve_ivp(thickness_rate, (0, 500), [h_initial],
                         method="LSODA", rtol=1e-9, atol=1e-9)
    assert solution.success
    return solution.y[0, -1]


dry_low = dry_column(h_low, 1.0)
dry_high = dry_column(h_high, 1.0)
dried_step = d + dry_high - dry_low
assert abs(dried_step - ideal_step) < 1e-3

residual_formula = (1 - phi_s / phi_residual) * d
residual_step = (d + dry_column(h_high, phi_residual)
                 - dry_column(h_low, phi_residual))
assert abs(residual_step - residual_formula) < 1e-3

# The result must not depend on film thickness.
thick_step = d + dry_column(700.0, 1.0) - dry_column(800.0, 1.0)
assert abs(thick_step - ideal_step) < 1e-2


def step_after_mixing(D, rate, cells=80, steps=1500):
    """Evolve polymer between terrace centres while the surface stays flat.

    Net volume flux is zero; diffusion exchanges polymer and solvent.
    Returns the fully dry step between the two terrace centres.
    """
    h_end = np.where(np.arange(cells) < cells // 2, h_high, h_low)
    duration = h_mean * (phi_s / phi_start - 1) / rate
    dt = duration / steps
    dx = width_um / cells
    polymer = phi_start * (h_end + rate * duration)
    initial_total = polymer.sum()
    for n in range(1, steps + 1):
        h = h_end + rate * (duration - n * dt)
        face = 2 * h[:-1] * h[1:] / (h[:-1] + h[1:])
        coupling = dt * D * face / dx**2
        bands = np.zeros((3, cells))
        bands[1] = h
        bands[1, :-1] += coupling
        bands[1, 1:] += coupling
        bands[0, 1:] = -coupling
        bands[2, :-1] = -coupling
        phi = solve_banded((1, 1), bands, polymer)
        polymer = h * phi
    assert abs(polymer.sum() / initial_total - 1) < 1e-9
    return d + polymer[0] - polymer[-1]


fast_step = step_after_mixing(100 * diffusivity, evaporation)
finite_step = step_after_mixing(diffusivity, evaporation)
slow_drying_step = step_after_mixing(diffusivity, evaporation / 10)
unmixed_step = step_after_mixing(0.0, evaporation)
excess_formula = (phi_s * evaporation * width_um**2 * d
                  / (8 * diffusivity * h_mean))
assert abs(fast_step - ideal_step) < 0.05
assert abs(unmixed_step - (1 - phi_start) * d) < 1e-6
# The formula assumes slow drying: test it tightly there.
assert abs((slow_drying_step - ideal_step) / (excess_formula / 10) - 1) < 0.03
# At the example rate the excess step is several percent below the formula.
assert abs((finite_step - ideal_step) / excess_formula - 1) < 0.20


def layer_top(q, bottom_lift, load):
    """Top motion of an incompressible layer, with thickness scaled to one."""
    def equations(z, y):
        return np.vstack((y[1], y[2], y[3],
                          2 * q**2 * y[2] - q**4 * y[0]))

    def boundaries(a, b):
        return np.array([a[0] - bottom_lift, a[1],
                         b[2] + q**2 * b[0],
                         b[3] - 3 * q**2 * b[1] - load])

    z = np.linspace(0, 1, 31)
    solution = solve_bvp(equations, boundaries, z, np.zeros((4, z.size)),
                         tol=1e-7, max_nodes=5000)
    assert solution.success
    return solution.sol(1.0)[0]


def transfer(q):
    return (np.cosh(q) + q * np.sinh(q)) / (np.cosh(q)**2 + q**2)


q_main = np.pi * h_mean / (1000 * width_um)
for q_test in (q_main, 1.0, 2.5):
    assert abs(layer_top(q_test, 1.0, 0.0) - transfer(q_test)) < 1e-5

# Fourier sum for equal raised and lowered terraces; x starts at the edge.
# It assumes a low substrate wave and the mean thickness at solidification.
# A sharp 100 nm step gives shorter 5% distances: about 0.7 um on the high
# side and 0.3 um on the low side.
orders = np.arange(1, 200, 2)
x_edge = np.linspace(0, 500 * width_um, 2001)
waves = np.sin(np.outer(x_edge, orders) * np.pi / (1000 * width_um))
response = waves @ (4 / (np.pi * orders) * transfer(orders * q_main))
centre_response = response[-1]
outside = np.flatnonzero(np.abs(response - 1) > 0.05)
edge_distance = x_edge[outside[-1]]
assert abs(centre_response - 1) < 0.05
assert edge_distance < 500 * width_um

# Thin-film levelling is tested against the full layer equation.
# The times below use the mean thickness at solidification; the thinner dry
# film levels more slowly and needs a lower viscosity, about 7e3 Pa s.
# The loss is for the fundamental wave alone. With all terrace waves included,
# the centre-to-centre step grows very slightly over the same time.
assert abs(-3 * layer_top(0.05, 0.0, 1.0) - 1) < 0.01
levelling_ratio = -3 * layer_top(q_main, 0.0, 1.0)
assert 0.5 < levelling_ratio < 1.0
k_si = np.pi / (width_um * 1e-6)
h_si = h_mean * 1e-9
levelling_time = 3 * solid_viscosity / (surface_tension * h_si**3 * k_si**4)
critical_viscosity = solid_viscosity * wait_time / levelling_time
levelling_loss = ideal_step * (1 - np.exp(-wait_time / levelling_time))
assert levelling_loss < 0.01 * ideal_step

# One percent extra polymer volume after drying.
nonadditive_step = d + 1.01 * (dry_high - dry_low)

print(f"Substrate step: {d:.1f} nm")
print(f"Polymer fraction at solidification: {phi_s:.2f}")
print(f"Low-side thickness at solidification: {h_low:.1f} nm")
print(f"High-side thickness at solidification: {h_high:.1f} nm")
print(f"Mean thickness at solidification: {h_mean:.1f} nm")
print(f"Low-side dry thickness: {dry_low:.1f} nm")
print(f"High-side dry thickness: {dry_high:.1f} nm")
print(f"Low-side height loss: {h_low - dry_low:.1f} nm")
print(f"High-side height loss: {h_high - dry_high:.1f} nm")
print(f"Low-side final surface height: {dry_low:.1f} nm")
print(f"High-side final surface height: {d + dry_high:.1f} nm")
print(f"Final step, formula: {ideal_step:.2f} nm")
print(f"Final step, integrated drying: {dried_step:.2f} nm")
print(f"Final step, 300 nm thicker film: {thick_step:.2f} nm")
print(f"Residual-solvent polymer fraction: {phi_residual:.2f}")
print(f"Step with residual solvent: {residual_step:.2f} nm")
print(f"Step with 1% extra dry volume: {nonadditive_step:.2f} nm")
print(f"Starting polymer fraction: {phi_start:.2f}")
print(f"Terrace width: {width_um:.1f} um")
print(f"Assumed evaporation rate: {evaporation:.1f} nm/s")
print(f"Assumed lateral diffusivity: {diffusivity:.1f} um^2/s")
print(f"Step, 100 times faster mixing: {fast_step:.2f} nm")
print(f"Step, assumed finite mixing: {finite_step:.2f} nm")
print(f"Excess step, slow-drying formula: {excess_formula:.2f} nm")
print(f"Step, 10 times slower drying: {slow_drying_step:.2f} nm")
print(f"Step, no lateral mixing: {unmixed_step:.2f} nm")
print(f"Scaled wave number q: {q_main:.3f}")
print(f"Transfer factor at q: {transfer(q_main):.3f}")
print(f"Terrace-centre response / ideal, low-step sum: {centre_response:.4f}")
print(f"Edge distance for 5% agreement, low-step sum at solidification thickness: {edge_distance:.0f} nm")
print(f"Assumed surface tension: {surface_tension:.3f} N/m")
print(f"Assumed solid viscosity: {solid_viscosity:.1e} Pa s")
print(f"Levelling observation time: {wait_time:.0f} s")
print(f"Thin-film levelling time, solidification thickness: {levelling_time:.2e} s")
print(f"Full / thin-film levelling rate, solidification thickness: {levelling_ratio:.3f}")
print(f"Viscosity for levelling time equal to observation time, solidification thickness: {critical_viscosity:.2e} Pa s")
print(f"Levelling loss of the fundamental wave alone, not of the terrace step: {levelling_loss:.1e} nm")
print("PASS")
```

It prints:

```
Substrate step: 100.0 nm
Polymer fraction at solidification: 0.70
Low-side thickness at solidification: 500.0 nm
High-side thickness at solidification: 400.0 nm
Mean thickness at solidification: 450.0 nm
Low-side dry thickness: 350.0 nm
High-side dry thickness: 280.0 nm
Low-side height loss: 150.0 nm
High-side height loss: 120.0 nm
Low-side final surface height: 350.0 nm
High-side final surface height: 380.0 nm
Final step, formula: 30.00 nm
Final step, integrated drying: 30.00 nm
Final step, 300 nm thicker film: 30.00 nm
Residual-solvent polymer fraction: 0.97
Step with residual solvent: 27.84 nm
Step with 1% extra dry volume: 29.30 nm
Starting polymer fraction: 0.20
Terrace width: 4.0 um
Assumed evaporation rate: 10.0 nm/s
Assumed lateral diffusivity: 1.0 um^2/s
Step, 100 times faster mixing: 30.03 nm
Step, assumed finite mixing: 32.90 nm
Excess step, slow-drying formula: 3.11 nm
Step, 10 times slower drying: 30.31 nm
Step, no lateral mixing: 80.00 nm
Scaled wave number q: 0.353
Transfer factor at q: 0.949
Terrace-centre response / ideal, low-step sum: 0.9803
Edge distance for 5% agreement, low-step sum at solidification thickness: 1013 nm
Assumed surface tension: 0.030 N/m
Assumed solid viscosity: 1.0e+09 Pa s
Levelling observation time: 60 s
Thin-film levelling time, solidification thickness: 2.88e+06 s
Full / thin-film levelling rate, solidification thickness: 0.817
Viscosity for levelling time equal to observation time, solidification thickness: 2.08e+04 Pa s
Levelling loss of the fundamental wave alone, not of the terrace step: 6.2e-04 nm
PASS
```
